**Eyring viscosity of a flowing oxide: tests and worked example**

The program tests $\eta=\eta_0x/\sinh x$ with $x=\tau\Omega/(2kT)$, where $\tau$ is the shear stress, $\Omega$ the activation volume and $\eta_0$ the low-stress viscosity, together with corrections to this law. It asserts that the drift formula for a tilted cosine landscape agrees with a Fourier solution of the steady probability equation at a barrier of $8\,kT$. For an off-centre barrier it compares the mirror-averaged formula with quadrature in a sawtooth landscape; the flows are 4.85 and 4.80, within the asserted 3%. This average, like the 448 MPa printed for a barrier top at 0.45, assumes that each element keeps its barrier position from jump to jump; if an element meets the two mirror positions in random sequence, the off-centre barrier weakens the thinning instead. It also asserts that an isolated pair of wells polarises and stops, and that the orientation averages are $\langle s^2\rangle=1/5$ and $\langle s^4\rangle=3/35$, where $s$ is the resolved fraction of the shear. For rough wet-oxidation parameters at 900 °C and a silicon radius of 1000 nm, the output shows a shear stress of 457 MPa, against 3733 MPa for a Newtonian oxide. The neglected effects are sized at the same stress-free growth rate. Random orientation, held fixed for each element, raises the stress to 595 MPa if the 0.30 nm³ is the microscopic activation volume, but lowers it to 428 MPa if it is the apparent (fitted) one. An assumed compressive pressure equal to the shear stress raises it to 572 MPa, for an assumed positive pressure activation volume.

## Program and output

```python
"""
Result under test: Eyring viscosity of a flowing oxide,
    eta(tau) = eta0 * x / sinh(x),   x = tau * Omega / (2 k T),
    eta0 = k T / (n * Omega**2 * k0),
and its corrections when its assumptions fail.
tau: shear stress; Omega: activation volume (event strain times element volume);
n: number density of elements; k0: zero-stress rate in each direction;
b: barrier height divided by k T; eta = tau / (engineering shear rate).
Example parameters are rough values in the regime of wet silicon oxidation.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import i0e


# ---------- tilted cosine landscape: exact drift and its independent check ----------
def landscape_integral(b, x):
    """Integral of cosh(x u/pi) I0(b cos(u/2)) over one period, times exp(-b)."""
    def integrand(u):
        z = b * np.cos(u / 2)
        return np.cosh(x * u / np.pi) * i0e(z) * np.exp(z - b)
    return 2 * quad(integrand, 0, np.pi, epsabs=1e-13, epsrel=1e-11)[0]


def curvature_factor(b, x):
    return landscape_integral(b, x) / landscape_integral(b, 0.0)


def fourier_drift(b, x, n_max=40):
    """Mean angular velocity from the steady Fokker-Planck equation on a ring."""
    modes = np.arange(-n_max, n_max + 1)
    force = x / np.pi
    matrix = np.diag(force - 1j * modes).astype(complex)
    for row in range(len(modes)):
        if row > 0:
            matrix[row, row - 1] -= b / 4 / 1j
        if row < len(modes) - 1:
            matrix[row, row + 1] += b / 4 / 1j
    matrix[n_max, :] = 0
    matrix[n_max, n_max] = 1
    rhs = np.zeros(len(modes), complex)
    rhs[n_max] = 1
    p = np.linalg.solve(matrix, rhs)
    return (force - b / 4 / 1j * (p[n_max - 1] - p[n_max + 1])).real


b_test = 8.0
for x in (0.3, 1.0, 2.5, 4.0):
    drift_formula = 2 * np.sinh(x) / (landscape_integral(b_test, x) * np.exp(b_test))
    assert abs(fourier_drift(b_test, x) / drift_formula - 1) < 1e-7
x_test = 2.5
small = 1e-3
ring_ratio = (x_test / fourier_drift(b_test, x_test)) / (small / fourier_drift(b_test, small))
ring_formula = x_test / np.sinh(x_test) * curvature_factor(b_test, x_test)
assert abs(ring_ratio / ring_formula - 1) < 1e-5
# without a barrier the flow must be Newtonian
assert abs(curvature_factor(0.0, 2.0) * 2.0 / np.sinh(2.0) - 1) < 1e-9


# ---------- off-centre barrier: sawtooth landscape by first-passage quadrature ----------
def sawtooth_rate(b, x, top, cells=20000):
    y = np.arange(2 * cells + 1) / cells
    frac = (np.arange(2 * cells + 1) % cells) / cells
    potential = np.where(frac <= top, b * frac / top, b * (1 - frac) / (1 - top))
    energy = potential - 2 * x * y
    weight = np.exp(-energy)
    cumulative = np.concatenate(([0.0], np.cumsum((weight[1:] + weight[:-1]) / 2))) / cells
    window = cumulative[cells:] - cumulative[:cells + 1]
    outer = np.exp(energy[cells:]) * window
    passage = np.sum((outer[1:] + outer[:-1]) / 2) / cells
    return -np.expm1(-2 * x) / passage


def mirror_rate(x, top):
    return 0.5 * (sawtooth_rate(200.0, x, top) + sawtooth_rate(200.0, x, 1 - top))


saw_x, saw_top = 2.0, 0.3
saw_numeric = mirror_rate(saw_x, saw_top) / mirror_rate(small, saw_top) * small
saw_formula = np.sinh(saw_x) * np.cosh((1 - 2 * saw_top) * saw_x)
# finite barrier (200 kT) leaves a prefactor change of order 2 percent
assert abs(saw_numeric / saw_formula - 1) < 0.03
assert saw_numeric / np.sinh(saw_x) > 1.2

# ---------- isolated pair of wells: polarises and stops ----------
x_pair = 1.3
up, down = np.exp(x_pair), np.exp(-x_pair)
generator = np.array([[-up, down], [up, -down]])
final = expm(20 * generator) @ np.array([0.5, 0.5])
pair_polarisation = final[1] - final[0]
assert abs(pair_polarisation - np.tanh(x_pair)) < 1e-10
assert abs(up * final[0] - down * final[1]) < 1e-10

# ---------- random orientation of events: integration over all rotations ----------
mu, w_mu = np.polynomial.legendre.leggauss(32)
phi = 2 * np.pi * np.arange(64) / 64
psi = 2 * np.pi * np.arange(32) / 32
ct, ph, ps = np.meshgrid(mu, phi, psi, indexing="ij")
st = np.sqrt(1 - ct**2)
normal_x, normal_y = st * np.cos(ph), st * np.sin(ph)
slip_x = np.cos(ps) * ct * np.cos(ph) - np.sin(ps) * np.sin(ph)
slip_y = np.cos(ps) * ct * np.sin(ph) + np.sin(ps) * np.cos(ph)
resolved = normal_x * slip_y + normal_y * slip_x
w_rot = np.broadcast_to(w_mu[:, None, None], ct.shape) / (2 * 64 * 32)


def rotation_mean(values):
    return float(np.sum(w_rot * values))


s2, s4 = rotation_mean(resolved**2), rotation_mean(resolved**4)
assert abs(s2 - 1 / 5) < 1e-12 and abs(s4 - 3 / 35) < 1e-12
apparent = np.sqrt(s4 / s2)


def isotropic_flow(x):
    """Shear rate scaled so that it equals x at small x."""
    return rotation_mean(resolved * np.sinh(x * resolved)) / s2


iso_drop = 1 - 0.1 / isotropic_flow(0.1)
simple_drop = 1 - 0.1 / np.sinh(0.1)
assert abs(simple_drop / (0.1**2 / 6) - 1) < 0.01
assert abs(iso_drop / simple_drop / (3 / 7) - 1) < 0.01

# ---------- worked example, SI units inside ----------
temperature = 900 + const.zero_Celsius
kT = const.k * temperature
omega = 0.30e-27
eta0 = 1e14
radius = 1000e-9
growth = 2e-9 / 60
silicon_fraction = 0.44
event_strain = 0.1
speed = (1 - silicon_fraction) * growth
rate = 2 * speed / radius


def velocity(point):
    return speed * radius * point / np.dot(point, point)


point, step = np.array([0.6, 0.8]) * radius, 1e-4 * radius
gradient = np.array([(velocity(point + step * e) - velocity(point - step * e)) / (2 * step)
                     for e in np.eye(2)]).T
principal = np.linalg.eigvalsh((gradient + gradient.T) / 2)
assert abs((principal[1] - principal[0]) / rate - 1) < 1e-6
assert abs(np.trace(gradient)) < 1e-6 * rate

stress_unit = 2 * kT / omega
drive = eta0 * rate / stress_unit
x_ex = np.arcsinh(drive)
stress = stress_unit * x_ex
ratio = x_ex / np.sinh(x_ex)
density = event_strain / omega          # elements fill the oxide once
k0 = kT / (density * omega**2 * eta0)
attempt = kT / const.h
barrier = kT * np.log(attempt / k0)
b_ex = barrier / kT


def rate_from_jumps(tau):
    forward = attempt * np.exp(-(barrier - tau * omega / 2) / kT)
    backward = attempt * np.exp(-(barrier + tau * omega / 2) / kT)
    return density * omega * (forward - backward)


assert abs(1e4 / rate_from_jumps(1e4) / eta0 - 1) < 1e-6
stress_root = brentq(lambda t: rate_from_jumps(t) - rate, 1e6, 2e9, xtol=1.0)
assert abs(stress_root / stress - 1) < 1e-6
assert abs(stress / rate / (eta0 * ratio) - 1) < 1e-9

tangent = eta0 / np.cosh(x_ex)
dr = 1e-4 * rate
slope = stress_unit * (np.arcsinh(eta0 * (rate + dr) / stress_unit)
                       - np.arcsinh(eta0 * (rate - dr) / stress_unit)) / (2 * dr)
assert abs(slope / tangent - 1) < 1e-5
stress_10 = stress_unit * np.arcsinh(10 * drive)
assert abs((stress_10 - stress) / (stress_unit * np.log(10)) - 1) < 0.01

# ---------- effects left out of the simple law, at the same stress-free growth rate ----------
def stress_for(flow):
    return stress_unit * brentq(lambda x: flow(x) - drive, 1e-6, 12.0)


r_ex = curvature_factor(b_ex, x_ex)
r_gauss = np.exp(2 * x_ex**2 / (np.pi**2 * b_ex))
assert abs(r_ex / r_gauss - 1) < 0.02 and r_ex > 1
top_ex = 0.45
pressure_volume = 0.1 * omega
reaction_volume = 0.0125e-27
tau_curv = stress_for(lambda x: np.sinh(x) / curvature_factor(b_ex, x))
tau_top = stress_for(lambda x: np.sinh(x) * np.cosh((1 - 2 * top_ex) * x))
tau_iso = stress_for(isotropic_flow)
tau_app = stress_for(lambda x: apparent * isotropic_flow(x / apparent))
tau_press = stress_for(lambda x: np.sinh(x) * np.exp(-2 * x * pressure_volume / omega))
tau_react = stress_for(lambda x: np.sinh(x) * np.exp(2 * x * reaction_volume / omega))
kT_cool = const.k * (temperature - 10)
eta0_cool = eta0 * np.exp(barrier / kT_cool - barrier / kT)
tau_cool = 2 * kT_cool / omega * np.arcsinh(eta0_cool * rate * omega / (2 * kT_cool))
shear_modulus, conductivity, thickness = 30e9, 2.0, 100e-9
heating = stress * rate * thickness**2 / (2 * conductivity)

MPa = 1e6
print(f"Ring test, b = {b_test:.0f}, x = {x_test}: eta/eta0 numeric {ring_ratio:.6f}, formula {ring_formula:.6f}")
print(f"Ring test: simple law x/sinh x = {x_test/np.sinh(x_test):.6f}")
print(f"Sawtooth test, x = {saw_x}, top at {saw_top}: flow {saw_numeric:.4f}, formula {saw_formula:.4f}")
print(f"Sawtooth test: simple law sinh x = {np.sinh(saw_x):.4f}")
print(f"Isolated wells, x = {x_pair}: final polarisation = {pair_polarisation:.6f}")
print(f"Orientation means: s^2 {s2:.6f}, s^4 {s4:.6f}")
print(f"Apparent / microscopic activation volume = {apparent:.4f}")
for x in (0.5, 1.0, 2.0, 4.0):
    print(f"x = {x}: eta/eta0 aligned {x/np.sinh(x):.4f}, random orientation {x/isotropic_flow(x):.4f}")
print(f"Temperature = {temperature:.2f} K")
print(f"kT = {kT/const.e:.4f} eV")
print(f"Activation volume = {omega*1e27:.2f} nm^3")
print(f"Low-stress viscosity = {eta0:.2e} Pa s")
print(f"Silicon surface radius = {radius*1e9:.0f} nm")
print(f"Oxide growth rate = {growth*60e9:.1f} nm/min")
print(f"Silicon consumed per oxide thickness = {silicon_fraction:.2f}")
print(f"Oxide speed at interface = {speed*60e9:.3f} nm/min")
print(f"Imposed shear rate = {rate:.3e} 1/s")
print(f"Stress unit 2kT/Omega = {stress_unit/MPa:.1f} MPa")
print(f"Reduced drive X = {drive:.3f}")
print(f"Reduced stress x = {x_ex:.4f}")
print(f"Eyring shear stress = {stress/MPa:.1f} MPa")
print(f"Newtonian shear stress = {eta0*rate/MPa:.0f} MPa")
print(f"Viscosity ratio eta/eta0 = {ratio:.4f}")
print(f"Viscosity under stress = {eta0*ratio:.3e} Pa s")
print(f"Stress at tenfold rate = {stress_10/MPa:.1f} MPa")
print(f"Tangent viscosity = {tangent:.3e} Pa s")
print(f"Strain per event (assumed) = {event_strain:.2f}")
print(f"Element volume = {omega/event_strain*1e27:.2f} nm^3")
print(f"Zero-stress jump rate k0 = {k0:.3e} 1/s")
print(f"Attempt rate kT/h = {attempt:.3e} 1/s")
print(f"Free-energy barrier = {barrier/const.e:.3f} eV; b = {b_ex:.2f}")
print(f"Barrier-curvature factor R = {r_ex:.4f}; high-barrier estimate {r_gauss:.4f}")
print(f"Stress with barrier curvature = {tau_curv/MPa:.1f} MPa")
print(f"Stress with barrier top at {top_ex} = {tau_top/MPa:.1f} MPa")
print(f"Stress, random orientation, Omega microscopic = {tau_iso/MPa:.1f} MPa")
print(f"Stress, random orientation, Omega apparent = {tau_app/MPa:.1f} MPa")
print(f"Pressure activation volume (assumed) = {pressure_volume*1e27:.3f} nm^3")
print(f"Stress with pressure equal to shear stress = {tau_press/MPa:.1f} MPa")
print(f"Reaction volume (assumed) = {reaction_volume*1e27:.4f} nm^3")
print(f"Stress with stress-slowed oxidation = {tau_react/MPa:.1f} MPa")
print(f"10 K cooler: eta0 factor = {eta0_cool/eta0:.3f}, stress = {tau_cool/MPa:.1f} MPa")
print(f"Shear modulus (rough) = {shear_modulus/1e9:.0f} GPa")
print(f"Elastic shear strain: Eyring {stress/shear_modulus:.4f}, Newtonian {eta0*rate/shear_modulus:.4f}")
print(f"Stress relaxation time, tangent = {tangent/shear_modulus:.1f} s")
print(f"Time for unit shear strain = {1/rate:.3e} s")
print(f"Thickness {thickness*1e9:.0f} nm, conductivity {conductivity:.1f} W/(m K): heating = {heating:.2e} K")
print("every check passed")
```

Printed output:

```
Ring test, b = 8, x = 2.5: eta/eta0 numeric 0.499671, formula 0.499671
Ring test: simple law x/sinh x = 0.413209
Sawtooth test, x = 2.0, top at 0.3: flow 4.7987, formula 4.8507
Sawtooth test: simple law sinh x = 3.6269
Isolated wells, x = 1.3: final polarisation = 0.861723
Orientation means: s^2 0.200000, s^4 0.085714
Apparent / microscopic activation volume = 0.6547
x = 0.5: eta/eta0 aligned 0.9595, random orientation 0.9823
x = 1.0: eta/eta0 aligned 0.8509, random orientation 0.9315
x = 2.0: eta/eta0 aligned 0.5514, random orientation 0.7573
x = 4.0: eta/eta0 aligned 0.1466, random orientation 0.3545
Temperature = 1173.15 K
kT = 0.1011 eV
Activation volume = 0.30 nm^3
Low-stress viscosity = 1.00e+14 Pa s
Silicon surface radius = 1000 nm
Oxide growth rate = 2.0 nm/min
Silicon consumed per oxide thickness = 0.44
Oxide speed at interface = 1.120 nm/min
Imposed shear rate = 3.733e-05 1/s
Stress unit 2kT/Omega = 108.0 MPa
Reduced drive X = 34.574
Reduced stress x = 4.2365
Eyring shear stress = 457.5 MPa
Newtonian shear stress = 3733 MPa
Viscosity ratio eta/eta0 = 0.1225
Viscosity under stress = 1.225e+13 Pa s
Stress at tenfold rate = 706.1 MPa
Tangent viscosity = 2.891e+12 Pa s
Strain per event (assumed) = 0.10
Element volume = 3.00 nm^3
Zero-stress jump rate k0 = 5.399e-06 1/s
Attempt rate kT/h = 2.444e+13 1/s
Free-energy barrier = 4.343 eV; b = 42.96
Barrier-curvature factor R = 1.0907; high-barrier estimate 1.0884
Stress with barrier curvature = 467.2 MPa
Stress with barrier top at 0.45 = 448.4 MPa
Stress, random orientation, Omega microscopic = 594.5 MPa
Stress, random orientation, Omega apparent = 428.1 MPa
Pressure activation volume (assumed) = 0.030 nm^3
Stress with pressure equal to shear stress = 571.8 MPa
Reaction volume (assumed) = 0.0125 nm^3
Stress with stress-slowed oxidation = 422.3 MPa
10 K cooler: eta0 factor = 1.447, stress = 494.0 MPa
Shear modulus (rough) = 30 GPa
Elastic shear strain: Eyring 0.0152, Newtonian 0.1244
Stress relaxation time, tangent = 96.4 s
Time for unit shear strain = 2.679e+04 s
Thickness 100 nm, conductivity 2.0 W/(m K): heating = 4.27e-11 K
every check passed
```
